# When does a charged supercell need the point-charge correction?: test program

```python
"""
Result under test: a charged periodic cell needs the point-charge correction
alpha*q^2*C/(2*eps*L) only for charge that remains localized as L grows.
A band carrier has no 1/L electrostatic error; in a mixed cell whose band
density stays nearly uniform, the leading correction contains the localized
charge, not the net charge.

C = e^2/(4 pi eps0), eps = dielectric constant, L = cubic cell side,
alpha = simple-cubic point-charge constant with uniform background.
Quantum model: N^3 sites of spacing b, hopping t, attraction U at one site.
Model lengths are in b, quantum energies in t, electrostatics in C/(eps*b).
The band minimum is the zero of quantum energy. Electron density is taken
positive where only the square of its charge matters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial.distance import cdist
from scipy.special import erf, erfc, ive

SITE_WIDTH = 0.35     # Gaussian width of the charge on each site
ION_WIDTH = 0.50      # Gaussian width of a separate localized charge


def ewald_alpha():
    eta = np.sqrt(np.pi)
    m = np.arange(-6, 7)
    x, y, z = np.meshgrid(m, m, m, indexing="ij")
    r2 = (x*x + y*y + z*z).ravel().astype(float)
    r2 = r2[r2 > 0]
    r = np.sqrt(r2)
    g2 = 4*np.pi**2*r2
    real_part = np.sum(erfc(eta*r)/r)
    wave_part = np.sum(4*np.pi*np.exp(-g2/(4*eta**2))/g2)
    return 2*eta/np.sqrt(np.pi) + np.pi/eta**2 - real_part - wave_part


def band_energies(n):
    e = 2*(1 - np.cos(2*np.pi*np.arange(n)/n))
    return e[:, None, None] + e[None, :, None] + e[None, None, :]


def ground_state(n, attraction):
    bands = band_energies(n)

    def secular(energy):
        return np.mean(1/(bands - energy)) - 1/attraction

    energy = brentq(secular, -attraction - 1, -1e-9, xtol=1e-14)
    psi = np.fft.ifftn(1/(bands - energy)).real
    density = psi**2
    return energy, density/density.sum()


def periodic_energy(n, site_charge, ion_charge=0.0):
    top = int(np.ceil(5/SITE_WIDTH*n/(2*np.pi)))
    m = np.arange(-top, top + 1)
    g = (2*np.pi*m/n)**2
    g2 = g[:, None, None] + g[None, :, None] + g[None, None, :]
    g2[top, top, top] = np.inf          # uniform background removes G=0
    structure = np.fft.fftn(site_charge)[np.ix_(m % n, m % n, m % n)]
    rho = structure*np.exp(-g2*SITE_WIDTH**2/2)
    rho = rho + ion_charge*np.exp(-g2*ION_WIDTH**2/2)
    return 2*np.pi/n**3*np.sum(np.abs(rho)**2/g2)


def site_coordinates(n):
    c = np.fft.fftfreq(n)*n
    return np.stack(np.meshgrid(c, c, c, indexing="ij"), -1).reshape(-1, 3)


# Point-charge constant: Ewald sum against a direct sum of neutral cubes.
alpha = ewald_alpha()
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1)/2, weights/2
v, w = np.meshgrid(nodes, nodes, indexing="ij")
face = np.sum(np.outer(weights, weights)/np.sqrt(1 + v*v + w*w))
half = 40
m = np.arange(-half, half + 1)
d2 = (m[:, None, None]**2 + m[None, :, None]**2
      + m[None, None, :]**2).astype(float)
d2[half, half, half] = np.inf
direct = np.sum(1/np.sqrt(d2)) - 3*face*(2*half + 1)**2
# Neutral cubes summed directly have mean potential pi/6, which is removed.
alpha_direct = np.pi/6 - direct
assert abs(alpha - alpha_direct) < 1e-4

# Self-energy of one uniformly charged cube: quadrature against random pairs.
u, v, w = np.meshgrid(nodes, nodes, nodes, indexing="ij")
w3 = weights[:, None, None]*weights[None, :, None]*weights[None, None, :]
cube_self = 12*np.sum(w3*u*(1-u)*(1-u*v)*(1-u*w)/np.sqrt(1+v*v+w*w))
rng = np.random.default_rng(4)
pairs = rng.random((1000000, 3)) - rng.random((1000000, 3))
cube_random = 0.5*np.mean(1/np.sqrt(np.sum(pairs**2, axis=1)))
assert abs(cube_self - cube_random) < 0.006   # several sampling errors

# Binding threshold of the infinite lattice and two test attractions.
inverse_threshold = quad(lambda s: ive(0, 2*s)**3, 0, np.inf, limit=300)[0]
threshold = 1/inverse_threshold
weak, strong = 0.5*threshold, 2*threshold

# Secular equation against direct diagonalization of the site Hamiltonian.
n_small = 6
identity = np.eye(n_small**3).reshape(n_small, n_small, n_small, -1)
hopping = 6*identity
for axis in range(3):
    for step in (-1, 1):
        hopping = hopping - np.roll(identity, step, axis=axis)
hopping = hopping.reshape(n_small**3, n_small**3)
for attraction in (weak, strong):
    hamiltonian = hopping.copy()
    hamiltonian[0, 0] -= attraction
    values, vectors = np.linalg.eigh(hamiltonian)
    energy, density = ground_state(n_small, attraction)
    assert abs(values[0] - energy) < 1e-9
    assert np.max(np.abs(vectors[:, 0]**2 - density.ravel())) < 1e-8

# Bound state: real-space isolated energy against the periodic energy.
n_mid, n_big = 12, 24
bound_energy, bound = ground_state(n_mid, strong)
bound_energy_big, bound_big = ground_state(n_big, strong)
assert abs(bound_energy - bound_energy_big) < 1e-5
coords = site_coordinates(n_mid)
distance = cdist(coords, coords)
np.fill_diagonal(distance, 1.0)
kernel = erf(distance/(2*SITE_WIDTH))/distance
np.fill_diagonal(kernel, 1/(SITE_WIDTH*np.sqrt(np.pi)))
charge = bound.ravel()
isolated = 0.5*charge @ kernel @ charge
second_moment = charge @ np.sum(coords**2, axis=1) + 3*SITE_WIDTH**2
bound_error = isolated - periodic_energy(n_mid, bound)
bound_formula = alpha/(2*n_mid) - 2*np.pi/3*second_moment/n_mid**3
assert abs(bound_error - bound_formula) < 2e-5

# Band state: level shift and electrostatic energy both fall near L^-3.
band_energy, band = ground_state(n_mid, weak)
band_energy_big, band_big = ground_state(n_big, weak)
shift_formula = -1/(n_big**3*(1/weak - 1/threshold
                              + alpha/(4*np.pi*n_big)))
assert abs(band_energy_big/shift_formula - 1) < 2e-3
band_hartree = periodic_energy(n_mid, band)
band_hartree_big = periodic_energy(n_big, band_big)
band_power = np.log2(band_hartree_big/band_hartree)
assert -3.3 < band_power < -2.6
assert band_hartree < 0.01*alpha/(2*n_mid)
near = np.ix_([-1, 0, 1], [-1, 0, 1], [-1, 0, 1])
near_bound = [bound[near].sum(), bound_big[near].sum()]
near_band = [band[near].sum(), band_big[near].sum()]
assert abs(near_bound[0] - near_bound[1]) < 1e-4
assert near_band[1] < 0.2*near_band[0]

# Mixed cells: undistorted Bloch density plus a separate localized charge.
uniform = np.ones((n_mid, n_mid, n_mid))/n_mid**3
mixed = []
for q_loc, q_band in ((1, -1), (0, -1), (-1, 0), (-1, -1)):
    ion_isolated = q_loc**2/(2*ION_WIDTH*np.sqrt(np.pi))
    error = ion_isolated - periodic_energy(n_mid, q_band*uniform, q_loc)
    expected = q_loc**2*(alpha/(2*n_mid)
                         - 2*np.pi*ION_WIDTH**2/n_mid**3)
    assert abs(error - expected) < 0.02/n_mid**3
    mixed.append((q_loc, q_loc + q_band, error))

# The one-site attraction distorts the band density, with a slow 1/r tail.
# Its cross term with a localized charge falls near L^-2.
cross = []
for n, density in ((n_mid, band), (n_big, band_big)):
    cross.append(periodic_energy(n, density, 1)
                 - periodic_energy(n, 0*density, 1)
                 - periodic_energy(n, density))
cross_power = np.log2(cross[1]/cross[0])
assert -2.4 < cross_power < -1.5

# Rough 3C-SiC inputs, in nm and eV.
lattice, eps_static, eps_fast = 0.436, 9.7, 6.5
mass_l, mass_t, phonon, temperature = 0.68, 0.25, 0.12, 300.0
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e9
kinetic = sc.hbar**2/(2*sc.m_e*sc.e)*1e18
mass = (mass_l*mass_t**2)**(1/3)
spacing = lattice/2
hop_ev = kinetic/(mass*spacing**2)
unit_ev = coulomb/(eps_static*spacing)

rows = []
for cells in (2, 3, 4, 5):
    n = 2*cells
    side = cells*lattice
    point = alpha*coulomb/(2*eps_static*side)
    _, local_density = ground_state(n, strong)
    e_band, band_density = ground_state(n, weak)
    local_error = (isolated - periodic_energy(n, local_density))*unit_ev
    hartree = periodic_energy(n, band_density)*unit_ev
    raw_level = e_band*hop_ev + hartree
    rows.append((n**3, side, point, local_error, hartree,
                 raw_level, raw_level + point))
# The false correction worsens the band level in the larger cells.
assert all(abs(row[6]) > abs(row[5]) for row in rows[1:])

# Neglected effects for the 216-atom cell.
side, point = rows[1][1], rows[1][2]
carrier_density = 1/side**3
offset_fill = kinetic*(np.pi/(2*side))**2*(1/mass_l + 2/mass_t)
isotropic_fill = kinetic*3*(np.pi/(2*side))**2/mass
fermi_k = (np.pi**2*carrier_density)**(1/3)     # three valleys, two spins
dense_fill = 0.6*kinetic*fermi_k**2/mass
k = ((np.arange(60) + 0.5)/60 - 0.5)*2*np.pi/side
ellipsoid = kinetic*(k[:, None, None]**2/mass_l
                     + k[None, :, None]**2/mass_t
                     + k[None, None, :]**2/mass_t)
lowest = np.sort(ellipsoid.ravel())[:60**3//6]
assert abs(lowest.mean()/dense_fill - 1) < 0.01

polar = 1/eps_fast - 1/eps_static
polaron = -0.5*coulomb*polar*np.sqrt(phonon*mass/kinetic)
integral = quad(lambda q: phonon/(phonon + kinetic*q*q/mass), 0, np.inf)[0]
assert abs(polaron + coulomb*polar*integral/np.pi) < 1e-7
donor_radius = 2*kinetic*eps_static/(mass*coulomb)
donor_binding = coulomb/(2*eps_static*donor_radius)
hybrid_term = -0.25*alpha*coulomb/(2*side)
thermal = sc.k*temperature/sc.e

print(f"alpha: Ewald {alpha:.6f}, direct {alpha_direct:.6f}")
print(f"charged-cube self-energy: {cube_self:.4f} C/(eps L)")
print(f"point-charge coefficient alpha/2: {alpha/2:.4f}")
print(f"binding threshold U_c: {threshold:.4f} t")
print(f"weak U {weak:.4f} t, strong U {strong:.4f} t")
print(f"bound-state energy: {bound_energy:.4f} t")
print(f"site width {SITE_WIDTH:.2f} b, ion width {ION_WIDTH:.2f} b")
print("Model, N = 12; electrostatics in C/(eps b)")
print(f"bound error: computed {bound_error:.6f}")
print(f"bound error: formula {bound_formula:.6f}")
print(f"band-state periodic energy: {band_hartree:.3e}")
print(f"its power of L, N=12 to 24: {band_power:.3f}")
print(f"N=24 band shift: {band_energy_big:.4e} t")
print(f"N=24 shift formula: {shift_formula:.4e} t")
print("Charge fraction in 27 sites at defect, N=12 and 24")
print(f"bound: {near_bound[0]:.5f}, {near_bound[1]:.5f}")
print(f"band: {near_band[0]:.5f}, {near_band[1]:.5f}")
print("Rough 3C-SiC inputs")
print(f"a {lattice:.3f} nm, eps static {eps_static:.1f}, fast {eps_fast:.1f}")
print(f"masses: long {mass_l:.2f}, trans {mass_t:.2f}, mean {mass:.3f} m_e")
print(f"phonon {phonon:.2f} eV, temperature {temperature:.0f} K")
print(f"b {spacing:.3f} nm, t {hop_ev:.3f} eV, C/(eps b) {unit_ev:.4f} eV")
print("Mixed cells, 1728 atoms: q_loc, q_net, error eV, net rule eV")
for q_loc, q_net, error in mixed:
    rule = q_net**2*alpha/(2*n_mid)*unit_ev
    print(f"{q_loc:+d} {q_net:+d} {error*unit_ev:.4f} {rule:.4f}")
print(f"distortion cross term: {abs(cross[0])*unit_ev:.4f} eV")
print(f"cross-term power of L: {cross_power:.3f}")
print("Atoms, L nm, point correction eV, bound error eV")
for row in rows:
    print(f"{row[0]:4d} {row[1]:.3f} {row[2]:.4f} {row[3]:.4f}")
print("Atoms, band Hartree eV, band level raw eV, 'corrected' eV")
for row in rows:
    print(f"{row[0]:4d} {row[4]:.5f} {row[5]:+.4f} {row[6]:+.4f}")
print("Neglected effects, 216 atoms")
print(f"carrier density: {carrier_density*1e21:.2e} cm^-3")
print(f"offset 2x2x2 mesh filling: {offset_fill:.3f} eV")
print(f"same with isotropic mass: {isotropic_fill:.3f} eV")
print(f"dense-mesh mean filling: {dense_fill:.3f} eV")
print(f"thermal energy: {thermal:.4f} eV")
print(f"polaron shift, dilute limit: {polaron:.4f} eV")
print(f"fixed-ion point correction: {point*eps_static/eps_fast:.4f} eV")
print(f"donor radius {donor_radius:.2f} nm, binding {donor_binding:.3f} eV")
print(f"25% bare-exchange cell term, one k-point: {hybrid_term:.3f} eV")
print("all good")
```

Printed output:

```
alpha: Ewald 2.837297, direct 2.837301
charged-cube self-energy: 0.9412 C/(eps L)
point-charge coefficient alpha/2: 1.4186
binding threshold U_c: 3.9568 t
weak U 1.9784 t, strong U 7.9136 t
bound-state energy: -2.7128 t
site width 0.35 b, ion width 0.50 b
Model, N = 12; electrostatics in C/(eps b)
bound error: computed 0.117601
bound error: formula 0.117603
band-state periodic energy: 3.556e-05
its power of L, N=12 to 24: -2.997
N=24 band shift: -2.7588e-04 t
N=24 shift formula: -2.7595e-04 t
Charge fraction in 27 sites at defect, N=12 and 24
bound: 0.99638, 0.99638
band: 0.02183, 0.00293
Rough 3C-SiC inputs
a 0.436 nm, eps static 9.7, fast 6.5
masses: long 0.68, trans 0.25, mean 0.349 m_e
phonon 0.12 eV, temperature 300 K
b 0.218 nm, t 2.297 eV, C/(eps b) 0.6810 eV
Mixed cells, 1728 atoms: q_loc, q_net, error eV, net rule eV
+1 +0 0.0799 0.0000
+0 -1 -0.0000 0.0805
-1 -1 0.0799 0.0805
-1 -2 0.0799 0.3220
distortion cross term: 0.0040 eV
cross-term power of L: -1.797
Atoms, L nm, point correction eV, bound error eV
  64 0.872 0.2415 0.2356
 216 1.308 0.1610 0.1580
 512 1.744 0.1208 0.1193
1000 2.180 0.0966 0.0959
Atoms, band Hartree eV, band level raw eV, 'corrected' eV
  64 0.00059 -0.1150 +0.1265
 216 0.00019 -0.0363 +0.1247
 512 0.00008 -0.0159 +0.1049
1000 0.00004 -0.0083 +0.0883
Neglected effects, 216 atoms
carrier density: 4.47e+20 cm^-3
offset 2x2x2 mesh filling: 0.520 eV
same with isotropic mass: 0.472 eV
dense-mesh mean filling: 0.176 eV
thermal energy: 0.0259 eV
polaron shift, dilute limit: -0.0383 eV
fixed-ion point correction: 0.2403 eV
donor radius 1.47 nm, binding 0.050 eV
25% bare-exchange cell term, one k-point: -0.390 eV
all good
```
